# The Bloch–Grüneisen resistivity as a variational bound, and its accuracy: a program that tests the result

```python
# Bloch-Grueneisen resistivity as a variational upper bound (Hartree a.u., hbar=kB=e=1).
# Claim: for eps=k^2/2m, phonons w=s*q (q<=qD, Theta=s*qD) in equilibrium, coupling
# |g|^2 V = C^2 q/(2 rho_m s), normal processes, qD<2(kF-ms), the trial Phi=k_x gives
#   rho_BG = m^2 C^2 qD^6/(12 pi^3 rho_m n^2 Theta) (T/Theta)^5 J5(Theta/T),
#   Jn(x) = int_0^x z^n e^z/(e^z-1)^2 dz, and rho_BG >= exact Boltzmann resistivity.
# n electron density, rho_m mass density, C deformation potential, N Bose, f Fermi,
# <Phi,P Phi> = (1/2TV) sum P (Phi-Phi')^2, deficit d = 1 - rho_Boltzmann/rho_BG.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.special import expit, gammainc, zeta
pi = np.pi
rng = np.random.default_rng(1)
def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)
def bose(z):
    return 1 / np.expm1(z)
def Jn(p, x):
    return quad(lambda z: z**p / (4 * np.sinh(z / 2)**2), 0, min(x, 200.0),
                limit=400, epsabs=0, epsrel=1e-11)[0]

rs, m, M, s, C = 4.0, 1.0, 40000.0, 1.0e-3, 0.08
n = 3 / (4 * pi * rs**3); kF = (3 * pi**2 * n)**(1 / 3); EF = kF**2 / (2 * m)
qD = (6 * pi**2 * n)**(1 / 3); Theta = s * qD; rho_m = n * M; mu = EF
assert qD < 2 * (kF - m * s)
def numerator(T, qc):
    return m**2 * C**2 * T**5 / (12 * pi**3 * rho_m * s**6) * Jn(5, s * qc / T)
rho_Th = m**2 * C**2 * qD**6 / (48 * pi**3 * rho_m * n**2 * Theta)
def rho_BG(t):
    return 4 * rho_Th * t**5 * Jn(5, 1 / t)

# oscillator matrix elements on a grid (tolerance: second-order finite differences)
w0, h = 1.3, 0.01
Q = np.arange(-8, 8, h)
_, U = eigh_tridiagonal(1 / h**2 + w0**2 * Q**2 / 2, -0.5 / h**2 * np.ones(len(Q) - 1),
                        select='i', select_range=(0, 2))
for N0 in (0, 1):
    close((U[:, N0] @ (Q * U[:, N0 + 1]))**2, (N0 + 1) / (2 * w0), 1e-3)
# thermal dilation fluctuation of a chain = q(2N+1)/(2 Nat M s); lattice error below (qa)^2/24
Nat, Mc, Kc, a, Tc = 200, 3.0, 2.0, 1.5, 0.02
I = np.eye(Nat)
w2, U = np.linalg.eigh(Kc / Mc * (2 * I - np.roll(I, 1, 0) - np.roll(I, -1, 0)))
wc, U = np.sqrt(w2[1:]), U[:, 1:]
cov = (U / (2 * Mc * wc * np.tanh(wc / (2 * Tc)))) @ U.T
qc = 2 * pi / (Nat * a); ph = np.exp(-1j * qc * a * np.arange(Nat))
cv = (np.roll(ph, 1) - ph) / (a * Nat); sc_ = a * np.sqrt(Kc / Mc)
close((cv.conj() @ cov @ cv).real, qc * (2 * bose(sc_ * qc / Tc) + 1) / (2 * Nat * Mc * sc_), 2e-4)

# linearization and variational principle on a random nonlinear master equation (T=0.8)
Tm = 0.8; e0 = rng.uniform(-3, 3, 12); v0 = rng.uniform(0.5, 1.5, 12)
en = np.r_[e0, e0]; v = np.r_[v0, -v0]
A = rng.random((24, 24)); A = A + A.T
dE = en[None, :] - en[:, None]; nz = dE != 0
Nb = bose(np.where(nz, np.abs(dE), 1.0) / Tm)
W = np.where(nz, A * np.where(dE > 0, Nb, Nb + 1), 0.0)
coll = lambda f: (1 - f) * (W.T @ f) - f * (W @ (1 - f))
f0 = expit(-en / Tm); wt = f0 * (1 - f0) / Tm
Jac = np.array([(coll(f0 + 1e-4 * u) - coll(f0 - 1e-4 * u)) / 2e-4 for u in np.eye(24)]).T
P = W * f0[:, None] * (1 - f0)[None, :]
assert np.allclose(P, P.T, rtol=1e-10)
assert np.allclose(Jac * wt[None, :], -(np.diag(P.sum(1)) - P) / Tm, rtol=1e-7, atol=1e-9)
df = np.linalg.lstsq(Jac, v * wt, rcond=1e-9)[0]
sig = -(v @ df); X = -v * wt
func = lambda F: (P * (F[:, None] - F[None, :])**2).sum() / (2 * Tm) / (F @ X)**2
close(func(df / wt), 1 / sig, 1e-7)
for _ in range(300):
    assert func(df / wt + rng.normal(size=24) * 10**rng.uniform(-2, 1)) > 1 / sig

# denominator <k_x, v_x(-df/de)> = n, even for a warm gas
Tw = 0.03; fw = lambda k: expit(-(k * k / (2 * m) - mu) / Tw)
close(quad(lambda k: k**4 / (3 * m) * fw(k) * (1 - fw(k)) / Tw, 0, 2)[0],
      quad(lambda k: k * k * fw(k), 0, 2)[0], 1e-7)
# energy integral (units of T), finite and infinite lower limit, and midpoint variance
for w in (0.3, 2.0, 7.0):
    g = lambda x: expit(-x) * expit(x + w)
    close(quad(g, -3, 60, limit=200)[0],
          (bose(w) + 1) * (np.log1p(np.exp(3)) - np.log1p(np.exp(3 - w))), 1e-7)
    tot = quad(g, -60, 60, points=[-w, 0], limit=200)[0]
    close(tot, w * (bose(w) + 1), 1e-7)
    close(quad(lambda x: (x + w / 2)**2 * g(x), -60, 60, points=[-w, 0], limit=200)[0] / tot,
          pi**2 / 3 + w * w / 12, 1e-7)

# numerator from the definition: k, k', angle; Gaussian delta of width T/30 (bias ~1e-4)
def brute(T, qc):
    eta = T / 30; nw = int((s * min(qc, 2.3 * kF) + 6 * eta) / (eta / 2)) + 1
    w = np.arange(-nw, nw + 1) * eta / 2
    xe, we = np.polynomial.legendre.leggauss(80); xt, wth = np.polynomial.legendre.leggauss(200)
    gs = lambda y: np.exp(-y * y / (2 * eta**2)) / (eta * np.sqrt(2 * pi))
    tot = 0.0
    for e, de in zip(mu + 22 * T * xe, 22 * T * we):
        k = np.sqrt(2 * m * e); kp = np.sqrt(2 * m * (e + w))
        tm = np.arccos(np.clip((k * k + kp**2 - qc**2) / (2 * k * kp), -1, 1))
        th = tm[:, None] * (xt + 1) / 2
        q = np.sqrt((k - kp[:, None])**2 + 4 * k * kp[:, None] * np.sin(th / 2)**2)
        N = bose(s * q / T)
        rate = 2 * pi * C**2 * q / (2 * rho_m * s) * (N * gs(w[:, None] - s * q)
                                                     + (N + 1) * gs(w[:, None] + s * q))
        ang = (rate * q * q / 3 * np.sin(th)) @ wth * tm / 2
        occ = expit(-(e - mu) / T) * expit((e + w - mu) / T)
        tot += de * eta / 2 * np.sum(m * k * m * kp * occ * ang)
    return tot * 8 * pi**2 / (2 * pi)**6 * 2 / (2 * T)
ratios = [brute(t * Theta, qD) / n**2 / rho_BG(t) for t in (1.0, 1 / 3)]
for r in ratios:
    close(r, 1.0, 1e-3)
Tb = 2 * kF * s; bb = brute(Tb, 3 * kF)
close(bb, numerator(Tb, 2 * kF), 1.5e-3)   # broadening plus (T/EF)^2 smearing of 2kF
assert numerator(Tb, 3 * kF) > 3 * bb

# properties of J5, J7 and the elastic high-temperature limit
close(Jn(5, 200), 120 * zeta(5), 1e-9); close(Jn(7, 200), 5040 * zeta(7), 1e-9)
nn = np.arange(1, 3001.0)
close(Jn(5, 4.0), np.sum(120 * nn**-5 * gammainc(6, 4 * nn)), 1e-9)
z = sp.symbols('z')
ser = sp.integrate(sp.series(z**5 * sp.exp(z) / (sp.exp(z) - 1)**2, z, 0, 9).removeO(), z)
assert sp.simplify(ser - (z**4 / 4 - z**6 / 72 + z**8 / 1920)) == 0
lam = m * C**2 * qD**4 / (32 * pi**2 * rho_m * s**2 * kF**3)
def el(th):
    q = 2 * kF * np.sin(th / 2)
    return C**2 * q / (2 * rho_m * s) * 2 / (s * q) * (1 - np.cos(th)) * np.sin(th)
th_max = 2 * np.arcsin(qD / (2 * kF))
rate_T = 2 * pi * m * kF / (4 * pi**2) * quad(el, 0, th_max)[0]
close(rate_T, 2 * pi * lam, 1e-9)
close(m * rate_T * 100 * Theta / n, rho_BG(100.0), 2e-5)

# full Boltzmann equation for Phi = k_x phi(eps) on an energy grid
def deficit(t, fine=1):
    T = t * Theta; J = fine * max(40, int(np.ceil(10 / t))); h = Theta / J
    nh = int(np.ceil(30 * T / h)); e = mu + h * np.arange(-nh, nh + 1)
    f, fb, k2 = expit(-(e - mu) / T), expit((e - mu) / T), 2 * m * e
    jm = min(J, len(e) - 1); ab = np.zeros((jm + 1, len(e))); trial = 0.0
    pref = m**2 / (pi * T) / (2 * pi**2) * C**2 / (2 * rho_m * s) / 3
    for j in range(1, jm + 1):
        q = j * h / s
        p = pref * q * q * bose(j * h / T) * (h / s) * (0.5 if j == J else 1) * h * f[:-j] * fb[j:]
        ab[jm, :-j] += p * k2[:-j]; ab[jm, j:] += p * k2[j:]
        ab[jm - j, j:] = -p * (k2[:-j] + k2[j:] - q * q) / 2
        trial += p.sum() * q * q
    close(trial, numerator(T, qD), 2e-3)       # trapezoid error ~1/J^2
    Xe = h * k2**1.5 * f * fb / T / (3 * pi**2); d = 1 / np.sqrt(ab[jm])
    for j in range(1, jm + 1):
        ab[jm - j, j:] *= d[:-j] * d[j:]
    ab[jm] = 1.0
    sigma = (Xe * d) @ solveh_banded(ab, Xe * d)
    return 1 - Xe.sum()**2 / (sigma * trial)
ts = [0.005, 0.01, 0.05, 0.1, 0.15, 0.2, 0.5, 1.0, 2.0]
dd = {t: deficit(t) for t in ts}
assert all(0 < x < 0.25 for x in dd.values())
close(deficit(0.15, 2), dd[0.15], 2e-2)
assert 3.6 < dd[0.01] / dd[0.005] < 4.2 and dd[2.0] < 3e-3 and dd[0.15] > 10 * dd[2.0]
J5i, J7i = Jn(5, 200), Jn(7, 200)
c2 = (J7i / 3)**2 / (4 * J5i * (pi**2 * J5i / 3 + J7i / 12))
d2 = c2 * (0.005 * Theta / (s * kF))**2
assert dd[0.005] > 0.95 * d2

# a common drift u annuls the collision term; equilibrium phonons do not
T = Theta; q = 0.5 * qD; u = np.array([0.2 * s, 0, 0.1 * s]); ct = (m * s - q / 2) / kF
kv = kF * np.array([0, 0, 1.0]); qv = q * np.array([np.sqrt(1 - ct * ct), 0, ct]); kp = kv + qv
fd = lambda k: expit(-(k @ k / (2 * m) - u @ k - mu) / T)
bal = lambda N: fd(kv) * (1 - fd(kp)) * N / (fd(kp) * (1 - fd(kv)) * (N + 1)) - 1
assert abs(bal(bose((s * q - u @ qv) / T))) < 1e-9 and abs(bal(bose(s * q / T))) > 1e-2

pc = sc.physical_constants
unit = sc.hbar * pc['Bohr radius'][0] / sc.e**2 * 1e8
print(f"inputs: rs = {rs} bohr, m = {m} m_e, M = {M:.0f} m_e")
print(f"inputs: s = {s} a.u., C = {C} hartree, valence 1")
print(f"n = {n:.6e} bohr^-3, rho_m = {rho_m:.4f} m_e/bohr^3")
print(f"kF = {kF:.5f} bohr^-1, qD = {qD:.5f} bohr^-1, qD/kF = {qD/kF:.5f}")
print(f"2(kF - m s) = {2*(kF-m*s):.5f} bohr^-1, s/vF = {s*m/kF:.4e}")
print(f"EF = {EF:.5f} hartree, 2EF/3 = {2*EF/3:.5f} hartree")
print(f"EF - (qD/2+ms)^2/2m = {EF-(qD/2+m*s)**2/(2*m):.5f} hartree")
print(f"Theta = {Theta:.5e} hartree = {Theta*pc['hartree-kelvin relationship'][0]:.2f} K")
print(f"Theta/EF = {Theta/EF:.4e}, largest scattering angle = {th_max:.4f} rad")
print(f"unit of resistivity hbar a0/e^2 = {unit:.4f} microohm cm")
print(f"rho_Theta = {rho_Th:.5f} a.u. = {rho_Th*unit:.4f} microohm cm")
print(f"lambda_tr = {lam:.5f}, 1/tau (elastic) at T=Theta = {rate_T*Theta:.4e} a.u.")
print(f"J5(inf) = {J5i:.5f}, J7(inf) = {J7i:.3f}, 4 J5(inf) = {4*J5i:.4f}")
print(f"4 J5(1) = {4*Jn(5,1.0):.5f}, series to x^8 = {4*float(ser.subs(z,1)):.5f}")
print(f"brute force / formula: T=Theta {ratios[0]:.5f}, T=Theta/3 {ratios[1]:.5f}")
print(f"qD=3kF, T=2 s kF = {Tb:.4e} hartree:")
print(f"  brute / cutoff 2kF = {bb/numerator(Tb,2*kF):.5f}, brute / cutoff 3kF = {bb/numerator(Tb,3*kF):.5f}")
print("T/Theta, J5(Theta/T), rho_BG (a.u.), deficit d")
for t in ts:
    print(f"  {t:5.3f}  {Jn(5,1/t):11.6f}  {rho_BG(t):.5e}  {dd[t]:.3e}")
print("T/Theta, rho_BG and rho_BG(1-d) (microohm cm)")
for t in (0.05, 0.15, 0.5, 1.0, 2.0):
    print(f"  {t:4.2f}  {rho_BG(t)*unit:.5e}  {rho_BG(t)*(1-dd[t])*unit:.5e}")
print(f"d(0.01)/d(0.005) = {dd[0.01]/dd[0.005]:.3f}")
print(f"two-term trial: d2 = {c2:.4f} (T/s kF)^2 = {c2*(qD/kF)**2:.3f} (T/Theta)^2")
print(f"at T/Theta=0.005: d2 = {d2:.3e}, d/d2 = {dd[0.005]/d2:.3f}")
print("done: every assertion held")
```

Output:

```
inputs: rs = 4.0 bohr, m = 1.0 m_e, M = 40000 m_e
inputs: s = 0.001 a.u., C = 0.08 hartree, valence 1
n = 3.730194e-03 bohr^-3, rho_m = 149.2078 m_e/bohr^3
kF = 0.47979 bohr^-1, qD = 0.60450 bohr^-1, qD/kF = 1.25992
2(kF - m s) = 0.95758 bohr^-1, s/vF = 2.0842e-03
EF = 0.11510 hartree, 2EF/3 = 0.07673 hartree
EF - (qD/2+ms)^2/2m = 0.06912 hartree
Theta = 6.04497e-04 hartree = 190.89 K
Theta/EF = 5.2520e-03, largest scattering angle = 1.3630 rad
unit of resistivity hbar a0/e^2 = 21.7398 microohm cm
rho_Theta = 0.16719 a.u. = 3.6346 microohm cm
lambda_tr = 0.16420, 1/tau (elastic) at T=Theta = 6.2364e-04 a.u.
J5(inf) = 124.43133, J7(inf) = 5082.080, 4 J5(inf) = 497.7253
4 J5(1) = 0.94646, series to x^8 = 0.94653
brute force / formula: T=Theta 1.00010, T=Theta/3 1.00012
qD=3kF, T=2 s kF = 9.5958e-04 hartree:
  brute / cutoff 2kF = 1.00030, brute / cutoff 3kF = 0.21135
T/Theta, J5(Theta/T), rho_BG (a.u.), deficit d
  0.005   124.431331  2.60043e-10  3.010e-04
  0.010   124.431331  8.32138e-09  1.191e-03
  0.050   124.422702  2.60025e-05  2.941e-02
  0.100   116.380745  7.78299e-04  9.225e-02
  0.150    82.964709  4.21323e-03  1.075e-01
  0.200    50.263092  1.07563e-02  9.102e-02
  0.500     3.229290  6.74874e-02  1.623e-02
  1.000     0.236616  1.58238e-01  1.994e-03
  2.000     0.015410  3.29775e-01  8.986e-04
T/Theta, rho_BG and rho_BG(1-d) (microohm cm)
  0.05  5.65291e-04  5.48667e-04
  0.15  9.15950e-02  8.17495e-02
  0.50  1.46717e+00  1.44336e+00
  1.00  3.44006e+00  3.43320e+00
  2.00  7.16927e+00  7.16283e+00
d(0.01)/d(0.005) = 3.956
two-term trial: d2 = 6.9227 (T/s kF)^2 = 10.989 (T/Theta)^2
at T/Theta=0.005: d2 = 2.747e-04, d/d2 = 1.096
done: every assertion held
```
